**Active AM mode-locking: oscillator formulas against axial modes and a round-trip map**

The program tests the pulse width τ = (D/M_s)^{1/4} and the supermode growth rates g − l − (2n+1)ε, with ε = √(DM_s). Here D is the spectral filtering curvature, M_s the modulation curvature, and g and l the logarithmic amplitude gain and loss per round trip. It asserts the Hermite–Gaussian modes by symbolic differentiation for n = 0 to 4. It also asserts the growth rates, mode shapes, threshold gain and scaling exponents against diagonalization of the coupled axial modes with full cosine modulation. An iterated round-trip map tests the separate-element width and threshold, the decay of timing and width errors, and the effects of mistuning, dispersion and gain depletion. For a 10 GHz ring with a 2 nm filter, the formula gives a 10.1 ps pulse, and the map with four neglected effects included gives 10.0 ps. Without the filter, and with negligible gain depletion, dispersion lengthens the predicted pulse from 2.37 to 3.00 ps. At the pulse energy of 0.01 pJ used here, depletion is not negligible in that case, and the pulse with dispersion is about 3.6 ps long. The device parameters are round, rough values, and the spontaneous-emission figure is an estimate for orthogonal supermodes, without a separate test. With the full filter response the supermodes are not orthogonal, and the figure rises from 59 to about 72 photons.

## Numerical verification

```python
"""
Active amplitude-modulation mode-locking as a harmonic oscillator in time.
Result under test: dA/dk = [g - l + D d^2/dt^2 - Ms t^2] A has modes
H_n(t/tau) exp(-t^2/(2 tau^2)), tau = (D/Ms)^(1/4), with growth rates
g - l - (2n+1) eps, eps = sqrt(D Ms), per round trip k.
g, l: logarithmic amplitude gain and loss per round trip
D: spectral filtering curvature (ps^2); Ms = M wm^2/2: modulation curvature
M: modulation depth; wm: angular modulation frequency (rad/ps)
Times are in ps, angular frequencies in rad/ps, fields vary as exp(-i w t).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_hermite

# ---------------- inputs: round, rough values for an InP-type ring laser
wavelength_nm = 1550.0
filter_nm = 2.0            # full width at half maximum, power transmission
gain_nm = 40.0             # full width at half maximum of logarithmic gain
mod_GHz = 10.0
M = 0.3
loss = 0.6
alpha = 4.0                # linewidth enhancement factor
E_sat_pJ = 5.0
E_in_pJ = 0.01             # pulse energy entering the amplifier
group_index = 3.7
beta2_ps2_per_m = 1.0
n_sp = 2.0                 # spontaneous emission factor
mistune_MHz = 1.0

period = 1000.0 / mod_GHz
wm = 2 * np.pi / period
Ms = M * wm**2 / 2


def half_width(width_nm):
    """Half width in rad/ps of a band given by its full width in nm."""
    return np.pi * const.c * width_nm * 1e-9 / (wavelength_nm * 1e-9)**2 * 1e-12


W_filter = half_width(filter_nm)
W_gain = half_width(gain_nm)
D_filter = 1 / (2 * W_filter**2)


def threshold(D_f):
    """Self-consistent gain and total filtering at zero net growth."""
    b = Ms / W_gain**2
    c = Ms * (D_f + loss / W_gain**2)
    g = loss + b / 2 + np.sqrt(b**2 / 4 + c)
    return g, D_f + g / W_gain**2


gain, D = threshold(D_filter)
tau = (D / Ms)**0.25
eps = np.sqrt(D * Ms)
fwhm_formula = 2 * np.sqrt(np.log(2)) * tau

# ---------------- symbolic check of modes and growth rates
ts, Msym, tausym = sp.symbols("t M tau", positive=True)
Dsym = Msym * tausym**4
for n in range(5):
    mode = sp.hermite(n, ts / tausym) * sp.exp(-ts**2 / (2 * tausym**2))
    rest = (Dsym * sp.diff(mode, ts, 2) - Msym * ts**2 * mode
            + (2 * n + 1) * sp.sqrt(Dsym * Msym) * mode)
    rest = sp.simplify(rest * sp.exp(ts**2 / (2 * tausym**2)))
    assert sp.expand(rest) == 0


# ---------------- coupled axial modes with the full cosine modulation
def axial_supermodes(D_, M_, wm_, K=150):
    m = np.arange(-K, K + 1)
    rates, vectors = eigh_tridiagonal(-M_ - D_ * (m * wm_)**2,
                                      np.full(2 * K, M_ / 2))
    return m, rates[::-1], vectors[:, ::-1]


def axial_tau(D_, M_, wm_):
    """sqrt(2) times the rms duration of the leading supermode."""
    m, _, v = axial_supermodes(D_, M_, wm_)
    theta = np.linspace(-np.pi, np.pi, 2048, endpoint=False)
    power = np.abs(np.exp(-1j * np.outer(theta, m)) @ v[:, 0])**2
    return np.sqrt(2 * np.sum(theta**2 * power) / np.sum(power)) / wm_


m, rates, vectors = axial_supermodes(D, M, wm)
overlaps, oscillator_rates, corrected_rates = [], [], []
for n in range(3):
    quartic = D * wm**2 * (2 * n * n + 2 * n + 1) / 16
    oscillator_rates.append(-(2 * n + 1) * eps)
    corrected_rates.append(oscillator_rates[-1] + quartic)
    assert abs(rates[n] - corrected_rates[-1]) < 0.05 * quartic
    x = m * wm * tau
    hg = eval_hermite(n, x) * np.exp(-x**2 / 2)
    hg /= np.linalg.norm(hg)
    overlaps.append(abs(hg @ vectors[:, n]))
    assert overlaps[-1] > 0.995

# scaling exponents from the axial-mode matrix, in the short-pulse regime
slope_D = np.log(axial_tau(D / 16, M, wm)
                 / axial_tau(D / 256, M, wm)) / np.log(16)
slope_M = np.log(axial_tau(D, 256 * M, wm)
                 / axial_tau(D, 16 * M, wm)) / np.log(16)
slope_w = np.log(axial_tau(D / 256, M, 2 * wm)
                 / axial_tau(D / 256, M, wm)) / np.log(2)
assert abs(slope_D - 0.25) < 0.003
assert abs(slope_M + 0.25) < 0.003
assert abs(slope_w + 0.5) < 0.003


# threshold gain with Lorentzian gain and cosine modulation
def top_rate(g):
    k = np.arange(-60, 61)
    diagonal = (g / (1 + (k * wm / W_gain)**2) - loss - M
                - D_filter * (k * wm)**2)
    return eigh_tridiagonal(diagonal, np.full(120, M / 2),
                            eigvals_only=True)[-1]


gain_matrix = brentq(top_rate, loss, loss + 0.2, xtol=1e-13)
shift0 = D * wm**2 / 16
assert abs(gain_matrix - (gain - shift0)) < 0.05 * shift0


# ---------------- round-trip map: filter, amplifier, modulator
def run_map(trips=600, D_=D, cosine=False, pole=False, gdd=0.0,
            depletion=0.0, delay=0.0, start=None, points=1024):
    """Return time grid, field after the modulator, last amplitude factor."""
    t = (np.arange(points) - points // 2) * period / points
    w = -2 * np.pi * np.fft.fftfreq(points, period / points)
    if pole:
        # the constant group delay of the filter belongs to the round trip
        response = np.exp(-1j * w / W_filter) / (1 - 1j * w / W_filter)
        response = response * np.exp(-gain / W_gain**2 * w**2)
    else:
        response = np.exp(-D_ * w**2)
    response = response * np.exp(0.5j * gdd * w**2 + 1j * w * delay)
    if cosine:
        modulator = np.exp(-M * (1 - np.cos(wm * t)))
    else:
        modulator = np.exp(-Ms * t**2)
    if start is None:
        field = np.exp(-t**2 / (2 * np.sqrt(D_ / Ms))).astype(complex)
    else:
        field = start.astype(complex)
    field /= np.linalg.norm(field)
    factor = 1.0
    for _ in range(trips):
        field = np.fft.ifft(response * np.fft.fft(field))
        if depletion:
            power = np.abs(field)**2
            passed = (np.cumsum(power) - power / 2) / power.sum()
            # linear recovery over one period: carrier lifetime >> period
            drop = depletion * (passed - t / period - 0.5)
            field = field * np.exp(-(1 - 1j * alpha) * drop)
        field = field * modulator
        factor = np.linalg.norm(field)
        field = field / factor
    return t, field, factor


def moments(t, field):
    p = np.abs(field)**2
    p = p / p.sum()
    centre = np.sum(t * p)
    return centre, np.sum((t - centre)**2 * p)


def fwhm(t, field):
    y = np.log(np.abs(field)**2 + 1e-300)
    half = y.max() - np.log(2)
    above = np.where(y >= half)[0]
    i, j = above[0], above[-1]
    dt = t[1] - t[0]
    left = t[i] - dt * (y[i] - half) / (y[i] - y[i - 1])
    right = t[j] + dt * (y[j] - half) / (y[j] - y[j + 1])
    return right - left


def frequency_moments(t, field):
    w = -2 * np.pi * np.fft.fftfreq(len(t), t[1] - t[0])
    p = np.abs(np.fft.fft(field))**2
    p = p / p.sum()
    mean = np.sum(w * p)
    return mean, np.sum((w - mean)**2 * p)


t, steady, factor = run_map()
w2_map = 2 * moments(t, steady)[1]
w2_exact = tau**2 * (np.sqrt(1 + eps**2) - eps)
assert abs(w2_map / w2_exact - 1) < 1e-6
assert abs(-np.log(factor) / np.arcsinh(eps) - 1) < 1e-6
product = np.sqrt(moments(t, steady)[1] * frequency_moments(t, steady)[1])
assert abs(product - 0.5) < 1e-6
fwhm_lumped = fwhm(t, steady)

# decay of a timing error and of a width error
moved = np.roll(steady, 40)
_, later, _ = run_map(trips=20, start=moved)
rate_time = -np.log(moments(t, later)[0] / moments(t, moved)[0]) / 20
assert abs(rate_time / (2 * eps) - 1) < 1e-3
wider = np.abs(steady)**0.98
_, later, _ = run_map(trips=20, start=wider)
rate_width = -np.log((2 * moments(t, later)[1] - w2_map)
                     / (2 * moments(t, wider)[1] - w2_map)) / 20
assert abs(rate_width / (4 * eps) - 1) < 0.03   # finite 2 % error in squared width

# ---------------- neglected effects
# modulator mistuning; element order changes the result by about eps
delay = period * mistune_MHz / (1000 * mod_GHz)
displacement = delay / (2 * eps)
tm, fm, _ = run_map(delay=delay)
displacement_map = moments(tm, fm)[0]
assert abs(displacement_map / displacement - 1) < 2 * eps

# gain depletion, checked against the amplifier rate equation
depletion = 0.5 * np.expm1(2 * gain) * E_in_pJ / E_sat_pJ
sol = solve_ivp(lambda u, h: -np.expm1(h), [0, E_in_pJ / E_sat_pJ],
                [2 * gain], rtol=1e-10, atol=1e-12)
assert abs((2 * gain - sol.y[0, -1]) / 2 / depletion - 1) < 0.01
slope = depletion * (1 / (np.sqrt(2 * np.pi) * tau) - 1 / period)
pull = -alpha * slope / (2 * eps)
td, fd, _ = run_map(depletion=depletion)
pull_map = frequency_moments(td, fd)[0]
# first-order theory, and element order matters at relative order eps
assert abs(pull_map / pull - 1) < 0.06
fwhm_depletion = fwhm(td, fd)

guide_m = const.c * period * 1e-12 / group_index
gdd = beta2_ps2_per_m * guide_m
fwhm_cosine = fwhm(*run_map(cosine=True)[:2])
fwhm_pole = fwhm(*run_map(pole=True)[:2])
fwhm_gdd = fwhm(*run_map(gdd=gdd)[:2])
everything = dict(cosine=True, pole=True, gdd=gdd, depletion=depletion)
fwhm_all = fwhm(*run_map(**everything)[:2])
fwhm_fine = fwhm(*run_map(points=2048, **everything)[:2])
assert abs(fwhm_fine - fwhm_all) < 0.01
assert abs(fwhm_all / fwhm_formula - 1) < 0.05

# spontaneous photons held in the first higher supermode, amplifier output
photon_J = const.h * const.c / (wavelength_nm * 1e-9)
pulse_photons = E_in_pJ * 1e-12 * np.exp(2 * gain) / photon_J
noise_photons = n_sp * np.expm1(2 * gain) / (1 - np.exp(-4 * eps))

# no intracavity filter: dispersion competes with gain filtering
# (gain depletion left out, though it matters here at E_in_pJ)
gain_bare, D_bare = threshold(0.0)
fwhm_bare = 2 * np.sqrt(np.log(2)) * (D_bare / Ms)**0.25
inverse_w2 = np.sqrt(Ms / (D_bare - 0.5j * gdd))
fwhm_bare_gdd = 2 * np.sqrt(np.log(2) / inverse_w2.real)
fwhm_bare_map = fwhm(*run_map(trips=5000, D_=D_bare, gdd=gdd)[:2])
assert abs(fwhm_bare_map / fwhm_bare_gdd - 1) < 0.005

# ---------------- output
print(f"wavelength {wavelength_nm:.0f} nm, filter {filter_nm:.1f} nm")
print(f"gain bandwidth {gain_nm:.0f} nm, modulation {mod_GHz:.0f} GHz")
print(f"depth M {M:.2f}, amplitude loss l {loss:.2f}")
print(f"modulator extinction {40 * M / np.log(10):.2f} dB")
print(f"round-trip time {period:.1f} ps, wm {wm:.5f} rad/ps")
print(f"filter half width {W_filter:.4f} rad/ps")
print(f"gain half width {W_gain:.3f} rad/ps")
print(f"filter part of D {D_filter:.4f} ps^2")
print(f"gain part of D {gain / W_gain**2:.5f} ps^2")
print(f"total D {D:.4f} ps^2")
print(f"modulation curvature Ms {Ms:.4e} ps^-2")
print(f"eps = sqrt(D Ms) {eps:.5f} per trip")
print(f"threshold gain g: formula {gain:.5f}, matrix {gain_matrix:.5f}")
print(f"tau {tau:.3f} ps")
print(f"intensity FWHM, formula {fwhm_formula:.3f} ps")
print(f"spectral FWHM {1000 * np.sqrt(np.log(2)) / (np.pi * tau):.2f} GHz")
print(f"time-bandwidth product {2 * np.log(2) / np.pi:.4f}")
print(f"rms time x rms angular frequency, map {product:.5f}")
for n in range(3):
    print(f"n={n} rate+l-g: oscillator {oscillator_rates[n]:.5f}")
    print(f"  with quartic {corrected_rates[n]:.5f}, matrix {rates[n]:.5f}")
    print(f"  overlap with Hermite-Gaussian {overlaps[n]:.5f}")
print(f"exponent of tau in D {slope_D:.4f}, in M {slope_M:.4f}")
print(f"exponent of tau in wm {slope_w:.4f}")
print(f"timing decay {rate_time:.5f}, 2 eps {2 * eps:.5f} per trip")
print(f"width decay {rate_width:.5f}, 4 eps {4 * eps:.5f} per trip")
print(f"arcsinh(eps) {np.arcsinh(eps):.6f}, map {-np.log(factor):.6f}")
print(f"FWHM after modulator, separate elements {fwhm_lumped:.3f} ps")
print(f"  with cosine modulator {fwhm_cosine:.3f} ps")
print(f"  with full filter response {fwhm_pole:.3f} ps")
print(f"  with dispersion {fwhm_gdd:.3f} ps")
print(f"  with gain depletion {fwhm_depletion:.3f} ps")
print(f"  with these four together {fwhm_all:.3f} ps")
print(f"  shift on doubling grid {fwhm_fine - fwhm_all:.1e} ps")
print(f"waveguide {1000 * guide_m:.2f} mm, index {group_index:.1f}")
print(f"beta2 {beta2_ps2_per_m:.1f} ps^2/m, dispersion {gdd:.5f} ps^2")
print(f"pulse energy in {E_in_pJ:.3f} pJ, saturation {E_sat_pJ:.1f} pJ")
print(f"mean power into amplifier {E_in_pJ * mod_GHz:.3f} mW")
print(f"alpha {alpha:.1f}, amplitude-gain depletion {depletion:.5f}")
print(f"carrier pull: formula {1000 * pull / (2 * np.pi):.3f} GHz")
print(f"carrier pull: map {1000 * pull_map / (2 * np.pi):.3f} GHz")
print(f"mistuning {mistune_MHz:.1f} MHz, delay {delay:.4f} ps per trip")
print(f"pulse shift: formula {displacement:.4f} ps")
print(f"pulse shift: map {displacement_map:.4f} ps")
print(f"pulse photons at amplifier output {pulse_photons:.3e}")
print(f"noise photons in n=1 {noise_photons:.1f}, n_sp {n_sp:.1f}")
print(f"no filter: g {gain_bare:.5f}, D {D_bare:.5f} ps^2")
print(f"no filter: half dispersion over D {gdd / 2 / D_bare:.3f}")
print(f"no filter: FWHM without dispersion {fwhm_bare:.3f} ps")
print(f"no filter: FWHM with dispersion {fwhm_bare_gdd:.3f} ps")
print(f"no filter: FWHM with dispersion, map {fwhm_bare_map:.3f} ps")
print("all assertions hold")
```

Running it gives:

```
wavelength 1550 nm, filter 2.0 nm
gain bandwidth 40 nm, modulation 10 GHz
depth M 0.30, amplitude loss l 0.60
modulator extinction 5.21 dB
round-trip time 100.0 ps, wm 0.06283 rad/ps
filter half width 0.7840 rad/ps
gain half width 15.681 rad/ps
filter part of D 0.8134 ps^2
gain part of D 0.00253 ps^2
total D 0.8159 ps^2
modulation curvature Ms 5.9218e-04 ps^-2
eps = sqrt(D Ms) 0.02198 per trip
threshold gain g: formula 0.62198, matrix 0.62178
tau 6.093 ps
intensity FWHM, formula 10.145 ps
spectral FWHM 43.50 GHz
time-bandwidth product 0.4413
rms time x rms angular frequency, map 0.50000
n=0 rate+l-g: oscillator -0.02198
  with quartic -0.02178, matrix -0.02178
  overlap with Hermite-Gaussian 0.99998
n=1 rate+l-g: oscillator -0.06594
  with quartic -0.06494, matrix -0.06492
  overlap with Hermite-Gaussian 0.99980
n=2 rate+l-g: oscillator -0.10991
  with quartic -0.10729, matrix -0.10722
  overlap with Hermite-Gaussian 0.99918
exponent of tau in D 0.2506, in M -0.2506
exponent of tau in wm -0.4992
timing decay 0.04396, 2 eps 0.04396 per trip
width decay 0.08833, 4 eps 0.08792 per trip
arcsinh(eps) 0.021979, map 0.021979
FWHM after modulator, separate elements 10.033 ps
  with cosine modulator 10.090 ps
  with full filter response 9.930 ps
  with dispersion 10.033 ps
  with gain depletion 10.040 ps
  with these four together 10.004 ps
  shift on doubling grid 1.4e-04 ps
waveguide 8.10 mm, index 3.7
beta2 1.0 ps^2/m, dispersion 0.00810 ps^2
pulse energy in 0.010 pJ, saturation 5.0 pJ
mean power into amplifier 0.100 mW
alpha 4.0, amplitude-gain depletion 0.00247
carrier pull: formula -1.984 GHz
carrier pull: map -2.020 GHz
mistuning 1.0 MHz, delay 0.0100 ps per trip
pulse shift: formula 0.2275 ps
pulse shift: map 0.2225 ps
pulse photons at amplifier output 2.707e+05
noise photons in n=1 58.7, n_sp 2.0
no filter: g 0.60120, D 0.00245 ps^2
no filter: half dispersion over D 1.657
no filter: FWHM without dispersion 2.374 ps
no filter: FWHM with dispersion 3.000 ps
no filter: FWHM with dispersion, map 2.996 ps
all assertions hold
```
